\section*{Grain-boundary resistivity of silicide films: limits and inversion}

\subsection*{Statement}

A silicide film has resistivity $\rho$, and the interior of its grains has resistivity $\rho_0$ and mean free path $l$. Grain boundaries a mean distance $D$ apart along the current have the reflection parameter $R$, with $0<R<1$. Set
\begin{equation}
a=\frac{l}{D}\,\frac{R}{1-R},\qquad \frac{\rho_0}{\rho}=f(a).
\end{equation}
The Mayadas--Shatzkes model gives
\begin{equation}
f(a)=3\left[\frac13-\frac a2+a^2-a^3\ln\left(1+\frac1a\right)\right].
\end{equation}
Its two limits are
\begin{equation}
\rho\to\rho_0\left(1+\tfrac32a\right)\quad(a\to0),\qquad
\rho\to\tfrac43\,a\,\rho_0\quad(a\to\infty),
\end{equation}
and for every $a>0$ the slopes of these limits bound the resistivity:
\begin{equation}
1+\tfrac43a<\frac{\rho}{\rho_0}<1+\tfrac32a .
\end{equation}

\textbf{Premises.} The carriers form one degenerate, parabolic, isotropic band with spin degeneracy 2. Scattering inside the grains is elastic and isotropic, with relaxation time $\tau$ and $l=v_F\tau$, where $v_F$ is the Fermi velocity. The boundaries that scatter are planes perpendicular to the current, and the film surfaces do not contribute. With $\mu$ the cosine of the angle between velocity and current, the boundaries add the relaxation rate
\begin{equation}
\frac{1}{\tau_b(\mu)}=\frac{v_F}{D}\,\frac{R}{1-R}\,\frac{1}{|\mu|}.
\end{equation}
This rate defines $R$ in the convention used here.

\textbf{Inversion.} For a carrier density $n$ the product of resistivity and mean free path is
\begin{equation}
K=\rho_0 l=\frac{\hbar(3\pi^2n)^{1/3}}{ne^2}.
\end{equation}
The quantity
\begin{equation}
s=a\rho_0=\frac{K}{D}\,\frac{R}{1-R}
\end{equation}
has the dimension of a resistivity and does not contain $\rho_0$. If $n$, $D$ and $R$ do not depend on temperature, neither does $s$. A measured pair $(\rho,\rho_0)$ with $\rho>\rho_0$ fixes one value of $a$, hence $s$, and then
\begin{equation}
R=\frac{g}{1+g},\qquad g=\frac{sD}{K}.
\end{equation}

\textbf{Errors.} To first order,
\begin{equation}
d\ln g=C\,d\ln\rho-(C-1)\,d\ln\rho_0+d\ln D+\tfrac23\,d\ln n,
\end{equation}
\begin{equation}
C(a)=-\frac{f(a)}{a f'(a)}>1,\qquad dR=R(1-R)\,d\ln g .
\end{equation}
The factor $C$ behaves as $2/(3a)$ for $a\to0$ and tends to 1 for $a\to\infty$.

\subsection*{Problem}

A polycrystalline CoSi$_2$ film has grains of mean size $D=100$ nm, with standard uncertainty 5 nm. A single-crystal reference film supplies $\rho_0$. Its Hall coefficient, read with the one-band model, gives $n=30.0$ nm$^{-3}$, with standard uncertainty 1.0 nm$^{-3}$. The resistivities are listed below; $u$ is the standard uncertainty of each of the two resistivities in its row. All readings are made for the exercise and rounded as data are, and the uncertainties include the rounding. The errors of the readings are independent. The results therefore describe this model film.

\begin{center}
\begin{tabular}{cccc}
\hline
$T$ (K) & $\rho$ (n$\Omega\,$m) & $\rho_0$ (n$\Omega\,$m) & $u$ (n$\Omega\,$m)\\
\hline
300 & 162.7 & 150.0 & 0.5\\
10 & 37.5 & 25.0 & 0.1\\
\hline
\end{tabular}
\end{center}

Take $n$, $D$ and $R$ as independent of temperature, and the grain interiors as equal to the reference film. Find $l$ and $a$ at each temperature, test whether one value of $s$ fits both rows, and find $R$ with its standard uncertainty.

\subsection*{Solution}

\textbf{Step 1: mean free paths.} The carrier density gives $K=1.32$ f$\Omega\,$m$^2$. Division by $\rho_0$ gives $l=8.78$ nm at 300 K and $l=52.7$ nm at 10 K.

\textbf{Step 2: the parameter $a$.} The bounds on $\rho/\rho_0$, solved for $a$, confine the root:
\begin{equation}
\tfrac23\left(\frac{\rho}{\rho_0}-1\right)<a<\tfrac34\left(\frac{\rho}{\rho_0}-1\right).
\end{equation}
Solving $f(a)=\rho_0/\rho$ numerically within this interval gives the following values. The last column is the relative standard uncertainty of $s$ from the resistivities,
\begin{equation}
\varepsilon=\sqrt{C^2\left(\frac{u}{\rho}\right)^2+(C-1)^2\left(\frac{u}{\rho_0}\right)^2}.
\end{equation}

\begin{center}
\begin{tabular}{ccccc}
\hline
$T$ (K) & $a$ & $s$ (n$\Omega\,$m) & $C$ & $\varepsilon$ (\%)\\
\hline
300 & 0.0576 & 8.63 & 13.0 & 5.7\\
10 & 0.354 & 8.84 & 3.08 & 1.2\\
\hline
\end{tabular}
\end{center}

\textbf{Step 3: consistency.} The errors of $D$ and $n$ do not enter $s$, so the two values can be compared through the resistivity errors. With subscripts 1 and 2 for the two rows,
\begin{equation}
z=\frac{|\ln(s_1/s_2)|}{\sqrt{\varepsilon_1^2+\varepsilon_2^2}}
\end{equation}
equals 0.41. The difference is smaller than its standard uncertainty, so the data are consistent with one $s$.

\textbf{Step 4: combination.} For independent errors, the weighted mean of least variance has weights $w_i=1/\varepsilon_i^2$:
\begin{equation}
\ln s=\frac{w_1\ln s_1+w_2\ln s_2}{w_1+w_2},\qquad
\varepsilon_s=\frac1{\sqrt{w_1+w_2}} .
\end{equation}
Here the logarithms are taken of the numerical values in one common unit. The result is $s=8.83$ n$\Omega\,$m with $\varepsilon_s=1.1$\%. The row at 10 K has the larger weight.

\textbf{Step 5: reflection parameter.} From $g=sD/K=0.671$ and
\begin{equation}
\varepsilon_g=\sqrt{\varepsilon_s^2+\left(\frac{u_D}{D}\right)^2+\frac49\left(\frac{u_n}{n}\right)^2}
\end{equation}
follows
\begin{equation}
R=0.402\pm 0.013.
\end{equation}
Here $u_D$ and $u_n$ are the standard uncertainties of $D$ and $n$. The grain size contributes more than half of the variance of $\ln g$.

\textbf{Check.} Inserted into the model, the combined $s$ returns $\rho=163.0$ n$\Omega\,$m at 300 K and 37.49 n$\Omega\,$m at 10 K. Both agree with the readings within $u$. The bounds alone, applied to the row at 10 K with the central values of the data, place $R$ between 0.388 and 0.416 without solving for $a$.

\textbf{Consequence for the two limits.} Multiplying the bounds by $\rho_0$ gives, at fixed $s$,
\begin{equation}
\tfrac{4}{3}s<\rho-\rho_0<\tfrac{3}{2}s .
\end{equation}
The boundary contribution tends to $\tfrac{3}{2}s=13.2$ n$\Omega\,$m when $\rho_0/s\to\infty$. When $\rho_0\to0$, the film resistivity itself tends to $\tfrac{4}{3}s=11.8$ n$\Omega\,$m. Removing all scattering inside the grains thus leaves a finite resistivity in this model.

\subsection*{Proofs}

\textbf{The function $f$.} The total relaxation rate is
\begin{equation}
\frac1{\tau^*(\mu)}=\frac1\tau+\frac1{\tau_b(\mu)}=\frac1\tau\left(1+\frac a{|\mu|}\right).
\end{equation}
Let $q$ be the carrier charge, $E$ the field along the current, $v_x$ the velocity component along it, $\epsilon$ the energy and $F_0$ the equilibrium distribution. The linearised Boltzmann equation gives the deviation
\begin{equation}
\delta F=-qE\,v_x\tau^*(\mu)\,\frac{\partial F_0}{\partial\epsilon}.
\end{equation}
It is odd in $\mu$, so isotropic scattering inside the grains returns no net contribution to it, as the rate form requires. The current is the sum of $qv_x\delta F$ over states. In a degenerate band the sum is taken on the Fermi sphere, where $v_x=v_F\mu$. Dividing by the same expression without boundaries yields
\begin{equation}
\frac{\rho_0}{\rho}=\frac{\int_0^1\mu^2(\tau^*/\tau)\,d\mu}{\int_0^1\mu^2\,d\mu}
=3\int_0^1\frac{\mu^3}{\mu+a}\,d\mu .
\end{equation}
Polynomial division,
\begin{equation}
\frac{\mu^3}{\mu+a}=\mu^2-a\mu+a^2-\frac{a^3}{\mu+a},
\end{equation}
and integration term by term give the stated $f(a)$.

\textbf{The limits.} For $a\to0$ the term $a^3\ln(1+1/a)$ vanishes faster than $a^2$. Hence $f=1-3a/2+O(a^2)$, whose reciprocal is $1+3a/2+O(a^2)$. For $a>1$ the logarithm has the series
\begin{equation}
\ln\left(1+\frac1a\right)=\frac1a-\frac1{2a^2}+\frac1{3a^3}-\frac1{4a^4}+\frac1{5a^5}-\cdots
\end{equation}
The first three terms cancel the polynomial in $f$, which leaves
\begin{equation}
f=\frac3{4a}-\frac3{5a^2}+O(a^{-3}),\qquad
\frac\rho{\rho_0}=\frac43a+\frac{16}{15}+O(a^{-1}).
\end{equation}
The leading term is the large-$a$ limit. Multiplication by $\rho_0$ at fixed $s=a\rho_0$ gives $\rho\to\tfrac{4}{3}s$ for $\rho_0\to0$.

\textbf{The bounds.} Let $\langle\cdot\rangle$ denote the average over $0<\mu<1$ with weight $3\mu^2$. Then $\langle1/\mu\rangle=3/2$, $\langle\mu\rangle=3/4$ and
\begin{equation}
f=\left\langle\frac1{1+a/\mu}\right\rangle=\left\langle\frac\mu{\mu+a}\right\rangle .
\end{equation}
The first form averages a strictly convex function of $1/\mu$, the second a strictly concave function of $\mu$. Jensen's inequality therefore gives
\begin{equation}
\frac1{1+3a/2}<f<\frac{3/4}{3/4+a}=\frac1{1+4a/3}.
\end{equation}
Taking reciprocals proves the bounds on $\rho/\rho_0$.

\textbf{Uniqueness and the factor $C$.} Differentiation under the integral gives
\begin{equation}
-af'(a)=3\int_0^1\frac{a}{\mu+a}\,\frac{\mu^3}{\mu+a}\,d\mu .
\end{equation}
The integrand is positive, so $\rho/\rho_0=1/f$ rises strictly with $a$. It runs from 1 to infinity, and each ratio above 1 has one root. Since $a/(\mu+a)<1$ for $\mu>0$, also $-af'<f$, which proves $C>1$. For $a\to0$, $f\to1$ and $f'\to-3/2$, so $C$ behaves as $2/(3a)$. For $a\to\infty$, $a/(\mu+a)\to1$ uniformly on the interval, so $C\to1$. For evaluation,
\begin{equation}
f'(a)=-\frac32+6a-9a^2\ln\left(1+\frac1a\right)+\frac{3a^2}{1+a}.
\end{equation}

\textbf{The product $K$.} The Fermi sphere of radius $k_F$ holds $n=k_F^3/(3\pi^2)$ carriers per volume. With effective mass $m$, $\rho_0=m/(ne^2\tau)$ and $mv_F=\hbar k_F$, so $\rho_0l=\hbar k_F/(ne^2)$. Inserting $k_F$ gives $K$, which varies as $n^{-2/3}$.

\textbf{Error propagation.} From $\ln(\rho/\rho_0)=-\ln f(a)$ follows $d\ln(\rho/\rho_0)=C^{-1}d\ln a$, so
\begin{equation}
d\ln s=d\ln a+d\ln\rho_0=C\,d\ln\rho-(C-1)\,d\ln\rho_0 .
\end{equation}
Adding $d\ln D-d\ln K=d\ln D+\tfrac23d\ln n$ gives $d\ln g$. The derivative $dR/dg=1/(1+g)^2$, multiplied by $g$, equals $R(1-R)$, which gives $dR$. For independent errors the squares of the separate terms add, which gives $\varepsilon$ and $\varepsilon_g$.

For $a\to0$ the error of $g$ grows as $1/a$ at fixed relative errors of the resistivities, because $\rho$ and $\rho_0$ nearly cancel in their difference. For $a\to\infty$ the coefficient of $d\ln\rho_0$ vanishes, and $g$ approaches $\tfrac34\,\rho D/K$, which does not contain $\rho_0$.